Dear colleague,

An emitter close to your gold electrode loses energy to it through two terms. One excites the surface plasmon and falls exponentially with distance. The other is near-field heating of the metal and grows as the inverse cube of distance. Both come out of one integral, taken in two different limits, and I derive them here in full so that you can check each factor.

1. Premises and conventions

The metal fills z < 0 and has the local permittivity ε_m = −M + iε″, with M > 0 and ε″ ≥ 0. A lossless host of real permittivity ε_d > 0 fills z > 0. Both media are nonmagnetic and the interface is flat. The emitter is a point dipole p at height d, weakly coupled to the field, with angular frequency ω and time factor exp(−iωt).

I write k₀ = ω/c for the vacuum wavenumber and k = √ε_d k₀ for the wavenumber in the host. The wavevector along the interface has magnitude q. Normal to the interface I use

κ = √(q² − k²), κ_m = √(q² − ε_m k₀²).

For q > k, κ is positive. For q < k, κ = −i√(k² − q²), which describes a wave leaving the dipole. The root κ_m has a positive real part, so that the field exp(κ_m z) dies out inside the metal.

All rates are divided by Γ₀, the radiative rate of the same dipole in the unbounded host. In weak coupling the ratio Γ/Γ₀ equals the ratio P/P₀ of the powers delivered by a classical dipole of fixed amplitude. The cycle-averaged power is

P = (ω/2) Im(p*·E), (1)

with E taken at the dipole.

2. The dipole field as a sum of waves

In the unbounded host the field follows from the Hertz vector Π:

E = k²Π + ∇(∇·Π), Π = p exp(ikR)/(4πε₀ε_d R).

Here R is the distance from the dipole. Weyl's identity resolves the spherical wave into waves of fixed in-plane wavevector:

exp(ikR)/R = (1/2π) ∫ d²q (1/κ) exp(iq·ρ − κ|z − d|). (2)

Take a vertical dipole first. For each wave, ∂²/∂z² gives κ² away from the plane z = d, so E_z carries the factor k² + κ² = q². The integral over the direction of q at ρ = 0 turns d²q/(2π) into q dq. The dipole's own field is therefore a sum over q with weight q³/κ.

This sum fixes P₀. For q > k the weight is real, the field is in phase with p, and by (1) it takes no power. The same holds for the delta function that ∂²/∂z² produces at z = d. For q < k we have 1/κ = i/√(k² − q²), hence

Im E_z = [p/(4πε₀ε_d)] ∫₀ᵏ q³ dq/√(k² − q²) = p k³/(6πε₀ε_d),

because the integral equals 2k³/3. With (1),

P₀ = ω|p|²k³/(12πε₀ε_d).

The metal adds a reflected field E_r at the dipole, so that

Γ/Γ₀ = 1 + [6πε₀ε_d/(k³|p|²)] Im(p*·E_r). (3)

3. Reflection at the metal

A p-polarised wave has its magnetic field parallel to the interface. Let its E_z in the host be exp(κz) + r_p exp(−κz), and let it be t exp(κ_m z) in the metal. The first term is the wave that reaches the metal from the dipole.

Two conditions hold at z = 0. The normal displacement is continuous, so ε_d(1 + r_p) = ε_m t. The tangential electric field is continuous as well, and since ∇·E = 0 in each medium, ∂E_z/∂z is then also continuous. This gives κ(1 − r_p) = κ_m t. Eliminating t,

r_p = (ε_m κ − ε_d κ_m)/(ε_m κ + ε_d κ_m). (4)

An s-polarised wave has its electric field parallel to the interface. That field and its z derivative are continuous, so 1 + r_s = t and κ(1 − r_s) = κ_m t, and

r_s = (κ − κ_m)/(κ + κ_m). (5)

One sign matters for horizontal dipoles. Let E_q be the component of a p-polarised field along q. From ∇·E = 0 we get E_q = (i/q) ∂E_z/∂z. The incident wave gives iκ/q and the reflected one −iκr_p/q. The component E_q is thus reflected with the coefficient −r_p.

4. The two rates

For the vertical dipole each wave travels down to the metal and back, which multiplies it by r_p exp(−2κd). The reflected field at the dipole is

E_r,z = [p/(4πε₀ε_d)] ∫₀^∞ dq (q³/κ) r_p exp(−2κd).

Inserting this in (3),

Γ⊥/Γ₀ = 1 + [3/(2k³)] Im ∫₀^∞ dq (q³/κ) r_p exp(−2κd). (6)

Now let the dipole point along x, at angle φ to q. The in-plane part of k²Π + ∇(∇·Π) is proportional to k²x̂ − q(q·x̂). Along q its component is (k² − q²)cos φ = −κ²cos φ, which is the p-polarised part. Perpendicular to q its magnitude is k² sin φ, which is the s-polarised part.

Reflection multiplies the first by −r_p and the second by r_s. Projection back on x supplies another cos φ or sin φ. The averages of cos²φ and sin²φ are both 1/2, so

Γ∥/Γ₀ = 1 + [3/(4k³)] Im ∫₀^∞ dq (q/κ)[κ²r_p + k²r_s] exp(−2κd). (7)

5. The part lost to the metal

Waves with q < k can propagate in the host. Their share of (6) and (7) contains the changed radiation and the absorption of propagating light. Waves with q > k decay away from the interface and carry no power to large z. The power they take from the dipole goes to the metal side, and this is the loss I calculate.

For q > k, κ is real and q dq = κ dκ. The imaginary part then acts on the reflection coefficients alone. Calling the loss terms L, in units of Γ₀, we have

L⊥ = [3/(2k³)] ∫₀^∞ dκ (κ² + k²) Im r_p exp(−2κd), (8)

L∥ = [3/(4k³)] ∫₀^∞ dκ [κ² Im r_p + k² Im r_s] exp(−2κd). (9)

6. First limit: a lossy metal and a short distance

Keep ε″ > 0 fixed and let kd go to zero. With t = 2κd, equation (8) becomes

(kd)³L⊥ = (3/16) ∫₀^∞ dt [t² + (2kd)²] Im r_p exp(−t).

At fixed t, κ = t/(2d) grows without bound as d shrinks. Then κ_m/κ tends to 1, and (4) tends to

β = (ε_m − ε_d)/(ε_m + ε_d).

The limit may be taken under the integral if r_p stays bounded. A zero of its denominator would require κ² = −k₀²ε_d²/(ε_m + ε_d), which is not real when ε″ > 0. On the real κ axis r_p is therefore continuous, and it has the finite limit β, so it is bounded. Since ∫₀^∞ t² exp(−t) dt = 2,

L⊥ → (3/8)(kd)⁻³ Im β. (10)

The horizontal case has the prefactor 3/32 in place of 3/16. Its s-polarised term is multiplied by (2kd)², while r_s is bounded and tends to zero, so that term drops out. Hence

L∥ → (3/16)(kd)⁻³ Im β, (11)

half of the vertical loss. Separating real and imaginary parts,

Im β = 2ε_d ε″/[(M − ε_d)² + ε″²]. (12)

This is positive, as a loss must be, and it vanishes with ε″ when M ≠ ε_d. The inverse-cube term is therefore heating of the metal. Note that k in (10) and (11) is the wavenumber in the host, not in vacuum.

7. Second limit: a fixed distance and a weakly damped metal

Now keep d fixed, take M > ε_d, and let ε″ go to zero. For real ε_m = −M both κ and κ_m are real when q > k, so r_p and r_s are real and Im r_p vanishes wherever r_p is finite. What remains comes from the pole of r_p, where

Mκ = ε_d κ_m. (13)

From the definitions, κ_m² = κ² + (M + ε_d)k₀². Squaring (13) and inserting this gives κ²(M² − ε_d²) = ε_d²(M + ε_d)k₀². The positive solution is

κₛ = k₀ε_d/√(M − ε_d) = k₀ε_d/√(−(ε_m + ε_d)). (14)

Both sides of (13) are positive there, so squaring has added no false root. The in-plane wavenumber follows from qₛ² = κₛ² + k²:

qₛ² = k₀²Mε_d/(M − ε_d). (15)

This is the surface plasmon, a wave bound to the interface.

Next comes the strength of the pole. At κₛ the numerator of (4) is −Mκₛ − ε_dκ_m = −2Mκₛ. The derivative of the denominator with respect to κ is −M + ε_dκ/κ_m, because dκ_m/dκ = κ/κ_m. By (13) this equals −M + ε_d²/M = −(M² − ε_d²)/M. Near the pole, therefore,

r_p ≈ S/(κ − κₛ), S = 2M²κₛ/(M² − ε_d²). (16)

Weak damping decides on which side of the real axis the pole lies. Replacing M by M − iε″ in (14) gives, to first order in ε″,

κₛ → κₛ + iγ, γ = κₛε″/[2(M − ε_d)]. (17)

With γ > 0, Im[S/(κ − κₛ − iγ)] = Sγ/[(κ − κₛ)² + γ²]. This is a peak of area πS, and as γ goes to zero it becomes πS δ(κ − κₛ). In this limit (8) reduces to

L⊥ → [3πS/(2k³)] qₛ² exp(−2κₛd). (18)

Inserting (14), (15), (16) and k³ = ε_d^(3/2) k₀³,

L⊥ → A⊥ exp(−2κₛd), A⊥ = 3πM³√ε_d/[(M + ε_d)(M − ε_d)^(5/2)]. (19)

The exponent has a simple reading. The plasmon field falls as exp(−κₛz) in the host, and the rate goes as the square of the field at the emitter.

8. Orientation

For the horizontal dipole, (9) has half the prefactor of (8) and the weight κₛ² in place of qₛ². The s-polarised part contributes nothing, since r_s is real and has no pole. The ratio of the two plasmon rates is thus

L⊥/L∥ = 2qₛ²/κₛ² = 2M/ε_d = 2|ε_m|/ε_d. (20)

The distance has cancelled. In the near-field limit the same ratio is 2. As M > ε_d, turning the dipole into the plane suppresses the plasmon loss by a larger factor than the near-field loss.

For randomly oriented emitters the average is (L⊥ + 2L∥)/3. The near-field loss becomes (1/4)(kd)⁻³ Im β, and the plasmon loss becomes (A⊥/3)(1 + ε_d/M) exp(−2κₛd).

9. Where the two terms cross

For a vertical dipole the near-field term (10) divided by the plasmon term (19) is

Q(d) = (3/8)(kd)⁻³ Im β exp(2κₛd)/A⊥.

Its logarithm has the derivative 2κₛ − 3/d, so Q falls with distance as long as 2κₛd < 3. In that range the two terms are equal at one distance at most. For a horizontal dipole the near-field term is divided by 2 and the plasmon term by 2M/ε_d, so the quotient is (M/ε_d)Q(d). It is larger than Q(d), and the horizontal crossing lies farther from the metal.

10. A gold electrode with a near-infrared perovskite emitter

Take emission at a vacuum wavelength of 800 nm. For the electrode I use a model gold with the assumed permittivity ε_m = −25 + 1.5i. The perovskite and everything between it and the metal form one host of assumed permittivity ε_d = 4. The results below belong to this model.

Equation (14) gives κₛ = 6.86 µm⁻¹, so the plasmon loss falls by a factor e over 1/(2κₛ) = 72.9 nm. The amplitudes are A⊥ = 5.03 and A∥ = 0.402, with the ratio 12.5 required by (20). The relative width of the pole from (17) is γ/κₛ = 0.0357. From (12), Im β = 0.0271.

The next lines list the plasmon term, the near-field term and the full integral (8) or (9), in units of Γ₀. The plasmon term uses the real part of ε_m, while the integrals use the complex value.

Vertical dipole
d = 5 nm: plasmon 4.69, near field 21.0, integral 26.4
d = 20 nm: plasmon 3.82, near field 0.327, integral 4.24
d = 60 nm: plasmon 2.21, near field 0.0121, integral 2.18

Horizontal dipole
d = 5 nm: plasmon 0.375, near field 10.5, integral 11.1
d = 20 nm: plasmon 0.306, near field 0.164, integral 0.528
d = 60 nm: plasmon 0.177, near field 0.00606, integral 0.189

The two terms are leading terms of different limits, so their sum need not equal the integral. For the vertical dipole it agrees with the integral to within a tenth at all three distances.

The terms cross at 8.36 nm for the vertical dipole and at 15.9 nm for the horizontal one. At 5 nm the vertical near-field term is more than four times the plasmon term. At 60 nm it is less than a hundredth of it. In this model a spacer of 60 nm thus removes most of the near-field heating, but a vertical dipole still feeds the plasmon at 2.21 times its radiative rate in the bulk host. Turning the dipole into the plane lowers that plasmon rate to 0.177.